# Lattice susceptibilities from the local irreducible vertex

In dynamical mean-field theory (DMFT) the response of a lattice at any wave vector follows from the two-particle response of one impurity and from two bubbles built of one-particle Green functions. This page derives that relation, reduces its momentum dependence on the infinite-dimensional hypercubic lattice to a single number, and applies it to the compressibility of a model doped Mott insulator.

## 1. Conventions and premises

We set $\hbar=k_B=1$ and take the lattice constant as the unit of length. The Hubbard model on a periodic $d$-dimensional hypercubic lattice of $N\to\infty$ sites is

$$H=-\frac{t}{\sqrt{2d}}\sum_{\langle ij\rangle,\sigma}\left(c^\dagger_{i\sigma}c_{j\sigma}+\text{h.c.}\right)+U\sum_i n_{i\uparrow}n_{i\downarrow}-\mu\sum_{i\sigma}n_{i\sigma},$$

with each bond counted once. The band energy is $\epsilon_{\mathbf k}=-t\sqrt{2/d}\,\sum_{\alpha=1}^d\cos k_\alpha$, and $\rho(\epsilon)$ is its density of states, normalised to one.

Fermionic Matsubara frequencies $\nu$ are odd multiples of $\pi T$, and bosonic ones $\Omega$ are even multiples. The Grassmann fields are expanded as $c(\tau)=\sqrt T\sum_\nu c_\nu e^{-i\nu\tau}$. The Green function is $G_{ij}(\nu,\nu')=-\langle c_{i\nu}\bar c_{j\nu'}\rangle$, so that a stationary density per spin is $T\sum_\nu e^{i\nu0^+}G_{ii}(\nu,\nu)$.

The derivation uses three premises.

- **P1, reference state.** Without sources the state is homogeneous, paramagnetic and invariant under time translation. Its self-energy is causal: $\operatorname{Im}\Sigma_\nu\le0$ for $\nu>0$.
- **P2, local functional.** With or without site-diagonal sources, $\Sigma_{ij}=\delta_{ij}\,\Sigma[G_{ii}]$. The functional is the same on every site and for an impurity with the same interaction. Hopping, bath, chemical potential and sources enter it through its argument alone. This is the defining assumption of DMFT.
- **P3, regularity.** The functional is differentiable at the reference solution, lattice and impurity lie on the same branch of it, and the matrices inverted below are invertible.

By P1 and P2 the lattice Green function is $G_{\mathbf k\nu}=1/(\zeta_\nu-\epsilon_{\mathbf k})$, with $\zeta_\nu=i\nu+\mu-\Sigma_\nu$. Its local part is

$$G_\nu=G(\zeta_\nu),\qquad G(\zeta)=\int d\epsilon\,\frac{\rho(\epsilon)}{\zeta-\epsilon}.\tag{1}$$

An impurity with hybridisation function $\Delta_\nu$ obeys $G_\nu^{-1}=a_\nu-\Sigma_\nu$, where $a_\nu=i\nu+\mu-\Delta_\nu$. It has the same Green function and self-energy as a lattice site if

$$\Delta_\nu=\zeta_\nu-\frac1{G(\zeta_\nu)}.\tag{2}$$

This is the self-consistency condition.

## 2. Susceptibilities as frequency matrices

We add to the action a source with its own amplitude $h_\nu$ for each fermionic frequency:

$$\delta S=-\sum_{j\sigma\nu}\eta_\sigma\,h_\nu\,e^{i\mathbf q\cdot\mathbf R_j}\,\bar c_{j\nu\sigma}\,c_{j,\nu+\Omega,\sigma}.\tag{3}$$

Here $\eta_\uparrow=1$, while $\eta_\downarrow=+1$ selects the charge channel and $\eta_\downarrow=-1$ the spin channel. The quadratic part of the action is $-\bar c\,G_0^{-1}c$, so the source is added to $G_0^{-1}$. A static, uniform, frequency-independent $h$ in the charge channel is therefore an increase of $\mu$.

By the symmetries in P1 the linear response carries the same $\mathbf q$, $\Omega$ and spin pattern as the source:

$$\delta G_{jj\sigma}(\nu,\nu+\Omega)=\eta_\sigma\,e^{i\mathbf q\cdot\mathbf R_j}\,\delta G_\nu .$$

The amplitude $\delta\Sigma_\nu$ is defined in the same way. At fixed $\Omega$ and in a fixed channel, the generalised susceptibility is the matrix in

$$\delta G_\nu=\sum_{\nu'}\chi_{\mathbf q,\nu\nu'}\,h_{\nu'}.\tag{4}$$

A physical field couples to $n_\uparrow\pm n_\downarrow$ and has $h_\nu=h$ for all $\nu$. Summing the response over frequencies and both spins gives the physical susceptibility

$$K(\mathbf q,\Omega)=2T\sum_\nu e^{i\nu0^+}\sum_{\nu'}\chi_{\mathbf q,\nu\nu'}.\tag{5}$$

We define the compressibility as $\kappa=\partial n/\partial\mu$, with $n$ the number of electrons per site. It equals $K(\mathbf 0,0)$ in the charge channel.

## 3. The lattice susceptibility

### Step 1: the vertex is local

By P2 the self-energy of a site changes through the local Green function of that same site. The chain rule gives

$$\delta\Sigma_\nu=\sum_{\nu'}\Gamma_{\nu\nu'}\,\delta G_{\nu'},\qquad \Gamma_{\nu\nu'}=\sum_{\sigma'}\eta_{\sigma'}\frac{\delta\Sigma_\uparrow(\nu,\nu+\Omega)}{\delta G_{\sigma'}(\nu',\nu'+\Omega)}.\tag{6}$$

The matrix $\Gamma$ is the local irreducible particle-hole vertex. The derivative is taken in the reference state, which is the same on all sites. The factor $e^{i\mathbf q\cdot\mathbf R_j}$ therefore cancels between the two sides, and $\Gamma$ does not depend on $\mathbf q$. In our normalisation $\Gamma$ contains a factor $T$: the Hartree term $\Sigma_\uparrow=Un_\downarrow$ contributes $+UT$ to every element in the charge channel and $-UT$ in the spin channel.

### Step 2: vary the lattice Dyson equation

For any invertible matrix, $\delta G=-G\,\delta(G^{-1})\,G$. The change of $G^{-1}$ is the source minus the change of the self-energy, and both are diagonal in the site index. Hence

$$e^{i\mathbf q\cdot\mathbf R_i}\,\delta G_\nu=-\sum_jG_{ij}(\nu)\,e^{i\mathbf q\cdot\mathbf R_j}\,(h_\nu-\delta\Sigma_\nu)\,G_{ji}(\nu+\Omega).$$

Insert $G_{ij}(\nu)=N^{-1}\sum_{\mathbf k}e^{i\mathbf k\cdot(\mathbf R_i-\mathbf R_j)}G_{\mathbf k\nu}$. The sum over $j$ makes the two momenta differ by $\mathbf q$. In vector notation the result is $\delta G=\chi^0_{\mathbf q}(h-\delta\Sigma)$, with the diagonal bubble

$$\chi^0_{\mathbf q,\nu\nu'}=-\delta_{\nu\nu'}\,\frac1N\sum_{\mathbf k}G_{\mathbf k+\mathbf q,\nu}\,G_{\mathbf k,\nu+\Omega}.\tag{7}$$

Substituting (6) and (4), and using that $h$ is arbitrary, gives the Bethe–Salpeter equation $\chi_{\mathbf q}=\chi^0_{\mathbf q}-\chi^0_{\mathbf q}\Gamma\chi_{\mathbf q}$. Multiplying by $(\chi^0_{\mathbf q})^{-1}$ from the left and by $\chi_{\mathbf q}^{-1}$ from the right turns it into

$$\chi_{\mathbf q}^{-1}=(\chi^0_{\mathbf q})^{-1}+\Gamma.\tag{8}$$

### Step 3: vary the impurity Dyson equation

Apply the source (3) to the impurity, **with the bath $\Delta$ held fixed**, and define $\chi_{\rm loc}$ by $\delta G=\chi_{\rm loc}h$. Differentiating the impurity path integral expresses this matrix as a two-particle correlation function,

$$\chi_{{\rm loc},\nu\nu'}=\sum_{\sigma'}\eta_{\sigma'}\left\langle\bar c_{\nu+\Omega,\uparrow}c_{\nu\uparrow}\,;\,\bar c_{\nu'\sigma'}c_{\nu'+\Omega,\sigma'}\right\rangle,$$

where $\langle O_1;O_2\rangle=\langle O_1O_2\rangle-\langle O_1\rangle\langle O_2\rangle$.

Varying the Dyson equation as for the lattice, now without a site sum, gives $\delta G=\chi^0_{\rm loc}(h-\delta\Sigma)$. By (2) the impurity has the same reference Green function as a lattice site. By P2 and P3 it then has the same derivative (6). Therefore

$$\chi_{\rm loc}^{-1}=(\chi^0_{\rm loc})^{-1}+\Gamma,\qquad \chi^0_{{\rm loc},\nu\nu'}=-\delta_{\nu\nu'}\,G_\nu G_{\nu+\Omega}.\tag{9}$$

### Step 4: eliminate the vertex

Subtracting (9) from (8) gives the result:

$$\boxed{\;\chi_{\mathbf q}^{-1}=\chi_{\rm loc}^{-1}+(\chi^0_{\mathbf q})^{-1}-(\chi^0_{\rm loc})^{-1}\;}\tag{10}$$

It holds under P1 to P3, separately for each channel and each $\Omega$. All inverses are matrix inverses in $(\nu,\nu')$, and the frequency sums (5) are taken after the inversion.

The whole momentum dependence sits in the diagonal matrix $\Lambda_{\mathbf q}=(\chi^0_{\mathbf q})^{-1}-(\chi^0_{\rm loc})^{-1}$. An equivalent form of (10) is $\chi_{\mathbf q}=(1+\chi_{\rm loc}\Lambda_{\mathbf q})^{-1}\chi_{\rm loc}$. A pole of $\chi_{\mathbf q}$ at finite $\chi_{\rm loc}$ thus requires $1+\chi_{\rm loc}\Lambda_{\mathbf q}$ to become singular.

## 4. The hypercubic lattice in infinite dimensions

### Momentum enters through one number

The bubble (7) is a zone average of a function of the two energies $\epsilon=\epsilon_{\mathbf k}$ and $\epsilon'=\epsilon_{\mathbf k+\mathbf q}$. It is fixed by their joint distribution, which we obtain from the characteristic function

$$\Phi(u,v)=\frac1N\sum_{\mathbf k}e^{-i(u\epsilon_{\mathbf k}+v\epsilon_{\mathbf k+\mathbf q})}.$$

The average factorises over the $d$ directions. In direction $\alpha$, the combination $u\cos k_\alpha+v\cos(k_\alpha+q_\alpha)$ is a shifted cosine of amplitude $R_\alpha$, with $R_\alpha^2=u^2+v^2+2uv\cos q_\alpha$. Averaging its exponential over $k_\alpha$ gives a Bessel function:

$$\Phi(u,v)=\prod_{\alpha=1}^dJ_0\!\left(t\sqrt{2/d}\,R_\alpha\right).$$

Now use $\ln J_0(w)=-w^2/4+O(w^4)$. The quartic terms are each of order $1/d^2$ and add up to order $1/d$. For $d\to\infty$ at fixed $X$,

$$\Phi(u,v)=e^{-t^2(u^2+v^2+2Xuv)/2},\qquad X=\frac1d\sum_{\alpha=1}^d\cos q_\alpha.\tag{11}$$

The two energies are jointly Gaussian, with zero mean, variance $t^2$ and correlation coefficient $X$. Setting $v=0$ shows that $\rho(\epsilon)=e^{-\epsilon^2/2t^2}/\sqrt{2\pi t^2}$.

By P1, $|\operatorname{Im}\zeta_\nu|\ge|\nu|>0$. The function averaged in (7) is thus bounded and continuous, and its average converges to the Gaussian one. **The bubble, and through (10) the full susceptibility, depends on $\mathbf q$ only through $X$**, at every $\Omega$. The zone centre has $X=1$, and the corner $(\pi,\dots,\pi)$ has $X=-1$. Over the zone, $X$ has mean zero and variance $1/2d$.

### The static bubble

For $\Omega=0$ write $\chi^0_{\mathbf q,\nu\nu'}=\delta_{\nu\nu'}\,b(\zeta_\nu,X)$. For $\operatorname{Im}\zeta>0$ we have $1/(\zeta-\epsilon)=-i\int_0^\infty du\,e^{i(\zeta-\epsilon)u}$. Using this for both propagators, the factor $(-i)^2$ cancels the minus sign in (7):

$$b(\zeta,X)=\int_0^\infty\!du\int_0^\infty\!dv\;e^{i\zeta(u+v)}\,\Phi(u,v).$$

Change to $s=u+v$ and $r=u-v$. The Jacobian is $1/2$, and the integrand is even in $r$ on $-s<r<s$, so

$$b(\zeta,X)=\int_0^\infty\!ds\;e^{i\zeta s-(1+X)t^2s^2/4}\int_0^s\!dr\;e^{-(1-X)t^2r^2/4}.\tag{12}$$

Negative frequencies follow by complex conjugation. Three values of $X$ give closed forms.

**$X=1$.** The mean square of $\epsilon'-\epsilon$ is $2t^2(1-X)$ and vanishes, so $\epsilon'=\epsilon$ and

$$b(\zeta,1)=-\int d\epsilon\,\frac{\rho(\epsilon)}{(\zeta-\epsilon)^2}=G'(\zeta)=\frac{1-\zeta G}{t^2}.\tag{13}$$

The last form follows from an integration by parts with $\rho'=-\epsilon\rho/t^2$.

**$X=0$.** The function $\Phi$ factorises, the two energies are independent, and

$$b(\zeta,0)=-G^2.\tag{14}$$

This is the local bubble. Hence $\Lambda=0$ and $\chi_{\mathbf q}=\chi_{\rm loc}$: at $X=0$ the lattice responds like the impurity in a fixed bath.

**$X=-1$.** The mean square of $\epsilon'+\epsilon$ vanishes, so $\epsilon'=-\epsilon$. Partial fractions and the evenness of $\rho$ give

$$b(\zeta,-1)=-\frac1{2\zeta}\int d\epsilon\,\rho(\epsilon)\left[\frac1{\zeta-\epsilon}+\frac1{\zeta+\epsilon}\right]=-\frac G\zeta.\tag{15}$$

## 5. The uniform limit and the bath

At $X=1$ the diagonal elements of $\Lambda$ are $1/G'+1/G^2$. Differentiating (2) with respect to $\zeta$ gives $\Delta'=1+G'/G^2$. Dividing by $G'$, we find

$$\Lambda_\nu=\frac1{G'(\zeta_\nu)}+\frac1{G_\nu^2}=\left.\frac{d\Delta}{dG}\right|_{\zeta_\nu}.\tag{16}$$

Now shift $\mu$ and let the bath readjust. The impurity sees the source $\delta a_\nu=\delta\mu-\delta\Delta_\nu$ and responds with $\delta G=\chi_{\rm loc}\,\delta a$. Self-consistency requires $\delta\Delta_\nu=\Lambda_\nu\,\delta G_\nu$. Together these give $(\chi_{\rm loc}^{-1}+\Lambda)\,\delta G=\delta\mu$ at every frequency, which is (10).

The compressibility from (5) and (10) therefore equals the slope of $n(\mu)$ along the self-consistent solutions. Its difference from the impurity response is the feedback of the bath.

## 6. Illustration: compressibility of a doped Mott insulator

### The model and its vertex

We assume a model impurity with $U\to\infty$ in which the electron of opposite spin is frozen (the alloy model). Let $p=n/2=T\sum_\nu e^{i\nu0^+}G_\nu$ be the density per spin. With probability $1-p$ the site is open and the propagator is $1/a_\nu$. With probability $p$ it is blocked and the propagator vanishes. Thus

$$G_\nu=\frac{1-p}{a_\nu},\qquad \Sigma_\nu=a_\nu-\frac1{G_\nu}=-\frac p{G_\nu}.\tag{17}$$

This self-energy is a local functional of $G$, so P2 holds for static charge sources. All results below are those of this model, with $t$ as the unit of energy.

The spectral weight per spin is $1-p$. The band is full when $p=1-p$, that is, at $n=1$. This is the model's Mott insulator, and $n_h=1-2p$ is the hole doping.

Differentiating (17), including the dependence of $p$ on $G$, gives

$$\Gamma_{\nu\nu'}=\delta_{\nu\nu'}\frac p{G_\nu^2}-\frac{T e^{i\nu'0^+}}{G_\nu}.$$

Equation (9) then yields $\chi_{\rm loc}^{-1}$, and (10) becomes

$$(\chi_{\mathbf q}^{-1})_{\nu\nu'}=\delta_{\nu\nu'}D_\nu-\frac{Te^{i\nu'0^+}}{G_\nu},\qquad D_\nu=\frac1{b(\zeta_\nu,X)}+\frac p{G_\nu^2}.$$

For a frequency-independent field $h$, the equation $\chi_{\mathbf q}^{-1}\delta G=h$ reads $D_\nu\,\delta G_\nu=h+\delta p/G_\nu$. Divide by $D_\nu$ and sum over frequencies to obtain $\delta p=Ah+B\,\delta p$. Hence

$$K=\frac{2A}{1-B},\qquad A=T\sum_\nu\frac1{D_\nu},\qquad B=T\sum_\nu\frac{e^{i\nu0^+}}{G_\nu D_\nu}.\tag{18}$$

With $z=i\nu+\mu$, the definition of $\zeta$ and (17) give

$$z=\zeta-\frac p{G(\zeta)}=(1-p)\,\zeta+p\,\Delta(\zeta).\tag{19}$$

For $\operatorname{Im}z\ge0$ this equation has at most one root in the upper half-plane. Indeed, the Cauchy–Schwarz inequality applied to (1) gives $\operatorname{Im}\Delta<0$ there. The map $\zeta\mapsto(z-p\Delta)/(1-p)$ thus sends the half-plane into itself, and by the Schwarz–Pick lemma it has at most one fixed point.

At $X=1$, differentiating (19) at fixed $p$ shows that $D=dz/dG$. The summands of $A$ and $B$ are then $dG/dz$ and $d\ln G/dz$.

At $X=0$ we have $D=-(1-p)/G^2$ and $B=-p/(1-p)$. The impurity response is therefore $K_{\rm loc}=-2T\sum_\nu G_\nu^2$.

### Zero temperature

Let $F(z^*)=F(z)^*$, with $F=c/z+O(z^{-2})$ at large $z$. The tail contributes $c/2$ to a Matsubara sum through the convergence factor. In the remainder we pair $\nu$ with $-\nu$, and for $T\to0$

$$T\sum_\nu e^{i\nu0^+}F(\mu+i\nu)\;\to\;\frac c2+\frac1\pi\operatorname{Im}\int_\mu^{\mu+i\infty}F\,dz.\tag{20}$$

At the upper end, $\arg\zeta\to\pi/2$ and $\arg G\to-\pi/2$. At the lower end write $\zeta=x+iy$ and $G=G_F=|G_F|e^{-i\phi}$, with $y>0$ and $0<\phi<\pi$.

For $X=1$ both integrands are total derivatives, with $c=0$ for $A$ and $c=-1$ for $B$. So

$$A=-\frac{\operatorname{Im}G_F}\pi,\qquad B=-1+\frac\phi\pi,\qquad \kappa=\frac{2A}{2-\phi/\pi}.\tag{21}$$

Here $A$ is the spectral function per spin at the Fermi level. Since $0<\phi<\pi$, the compressibility of the model lies between $A$ and twice that value.

For $X=0$, (19) gives $-G^2dz=[\,b(\zeta,0)-pG'\,]\,d\zeta$. Inserting (12) and integrating over $\zeta$ first, we obtain

$$K_{\rm loc}=\frac2{\sqrt\pi}\int_0^\infty\frac{ds}s\,e^{-ys-s^2/4}\operatorname{erf}(s/2)\cos xs\;-\;2pA.\tag{22}$$

It remains to fix $x$ and $y$. Apply (20) to $F=G$, for which $c=1-p$ and $G\,dz=G\,d\zeta+p\,d\ln G$. The primitive of $G(\zeta)$ is $\int d\epsilon\,\rho\ln(\zeta-\epsilon)$. Calling its imaginary part at the lower end $\Theta$, we get

$$p=\frac{1-p}2+\frac1\pi\left[\frac\pi2-\Theta+p\left(\phi-\frac\pi2\right)\right].$$

Rearranging this, and taking the imaginary and real parts of (19) at $z=\mu$, gives

$$\Theta-p\phi=\pi n_h,\qquad y=p\operatorname{Im}\frac1{G_F},\qquad \mu=x-p\operatorname{Re}\frac1{G_F}.\tag{23}$$

For the Gaussian density of states,

$$G_F=-i\int_0^\infty ds\,e^{i(x+iy)s-s^2/2},\qquad \Theta=\frac\pi2-\int_0^\infty\frac{ds}s\,e^{-ys-s^2/2}\sin xs.$$

The second formula follows from the first, because $\partial_x\Theta=\operatorname{Im}G_F$ and $\Theta=\pi/2$ at $x=0$.

### Numbers

For each doping we solve the first two equations of (23) for $x$ and $y$, and then evaluate (21) and (22). The columns $A$ and $1-B$ refer to $X=1$. The energies $x$, $y$ and $\mu$ are in units of $t$, and $A$, $\kappa$ and $K_{\rm loc}$ in units of $1/t$.

| $n_h$ | $x$ | $y$ | $\mu$ | $A$ | $1-B$ | $\kappa$ | $K_{\rm loc}$ | $\kappa/K_{\rm loc}$ |
|---|---|---|---|---|---|---|---|---|
| 0.10 | 1.07 | 0.458 | 0.709 | 0.194 | 1.71 | 0.227 | 0.209 | 1.09 |
| 0.03 | 1.82 | 0.385 | 1.14 | 0.0964 | 1.84 | 0.105 | 0.0596 | 1.76 |
| 0.01 | 2.32 | 0.275 | 1.40 | 0.0467 | 1.91 | 0.0490 | 0.0176 | 2.78 |

By Section 5 the same compressibility follows from $n(\mu)$ without any vertex. Solving (23) at the two dopings 0.03 ± 0.0001 gives a difference quotient of 0.1050 in units of $1/t$, against 0.1050 from (21).

From row to row, both responses fall as the Mott insulator is approached, and the impurity response falls faster. The two are built from the same matrix $\chi_{\rm loc}$ and differ by the term $\Lambda=d\Delta/dG$ in (10). In this model the feedback of the bath thus raises the charge response by a factor of 1.09 at a doping of 0.10, and by a factor of 2.78 at a doping of 0.01.